# Why SiO Vapour Pressure Peaks Where Silicon and Silica Coexist: test program

```python
"""
Result under test: at fixed temperature the equilibrium SiO pressure is
    p_SiO = min( K1*a_Si*sqrt(p_O2), K2*a_SiO2/sqrt(p_O2) ),
the first branch over silicon, the second over silica.  Its maximum is a kink:
    p_star = K2*a_SiO2/(K1*a_Si),   p_max = sqrt(K1*K2*a_Si*a_SiO2).
Symbols: p = pressure / 1 bar; a = activity of a solid;
K1: Si + O2/2 = SiO(gas);  K2: SiO2 = SiO(gas) + O2/2.
Formation enthalpies H (eV) and entropies S (eV/K) are per formula unit, from
Si and O2.  They are rough rounded values in the regime of silicon and silica.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import xlogy

K_EV = const.k / const.e
TORR = const.bar / const.torr          # Torr in one bar


def bounded_min(function, low, high):
    return minimize_scalar(function, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-12, "maxiter": 500})


# ---- Closed vessel: minimize the free energy, no mass-action law used ----
# Units: kT = 1 and volume*p0/kT = 1, so a gas amount equals its pressure.
def vessel(total_o, total_si, g_si, g_sio2, g_sio):
    def energy(n_sio, n_o2):
        n_sio2 = (total_o - n_sio - 2 * n_o2) / 2
        n_si = total_si - n_sio - n_sio2
        return (n_si * g_si + n_sio2 * g_sio2 + n_sio * (g_sio - 1)
                + xlogy(n_sio, n_sio) - n_o2 + xlogy(n_o2, n_o2))

    def best_o2(n_sio):
        low = max(0.0, (n_sio + total_o) / 2 - total_si)   # no silicon left
        high = (total_o - n_sio) / 2                       # no silica left
        inner = bounded_min(lambda y: energy(n_sio, y), low, high).x
        return min((energy(n_sio, y), y) for y in (low, inner, high))

    n_sio = bounded_min(lambda x: best_o2(x)[0], 0.0, min(total_si, total_o)).x
    n_o2 = best_o2(n_sio)[1]
    n_sio2 = (total_o - n_sio - 2 * n_o2) / 2
    return n_sio, n_o2, total_si - n_sio - n_sio2, n_sio2


model_k1, model_pstar0 = 1.0, 0.04     # moderate constants, unit activities
act_si, act_sio2 = 0.9, 0.8
model_k2 = model_k1 * model_pstar0
pstar_model = model_k2 * act_sio2 / (model_k1 * act_si)
pmax_model = np.sqrt(model_k1 * model_k2 * act_si * act_sio2)
oxygen_totals = [0.05, 0.10, 0.18, 0.5, 1.0, 1.5, 2.1, 2.6, 4.0]
states = np.array([vessel(o, 1.0, np.log(act_si),
                          np.log(model_pstar0) + np.log(act_sio2),
                          -np.log(model_k1)) for o in oxygen_totals])
sio, o2, solid_si, solid_sio2 = states.T
law = np.minimum(model_k1 * act_si * np.sqrt(o2),
                 model_k2 * act_sio2 / np.sqrt(o2))
vessel_error = np.max(np.abs(sio / law - 1))
assert vessel_error < 1e-4
assert np.all(solid_sio2[:3] < 1e-6) and np.all(solid_si[:3] > 0.1)
assert np.all(solid_si[3:6] > 0.01) and np.all(solid_sio2[3:6] > 0.01)
assert np.all(solid_si[6:] < 1e-6) and np.all(solid_sio2[6:] > 0.1)
assert np.allclose(o2[3:6], pstar_model, rtol=1e-4)
assert np.allclose(sio[3:6], pmax_model, rtol=1e-4)
assert max(sio[:3].max(), sio[6:].max()) < 0.99 * sio[3:6].min()
slope_si = np.log(sio[2] / sio[0]) / np.log(o2[2] / o2[0])
slope_sio2 = np.log(sio[8] / sio[6]) / np.log(o2[8] / o2[6])
assert abs(slope_si - 0.5) < 1e-3 and abs(slope_sio2 + 0.5) < 1e-3


# ---- One solid SiO_x in a closed vessel: slope should be (1-x)/2 ----
def one_solid(x, excess_o, total_si=5.0, g_solid=-2.0):
    def o2_amount(n):
        return (excess_o - (1 - x) * n) / 2

    def energy(n):
        y = o2_amount(n)
        return ((total_si - n) * g_solid + xlogy(n, n) - n
                + xlogy(y, y) - y)

    top = total_si if x >= 1 else min(total_si, excess_o / (1 - x))
    n = bounded_min(energy, 0.0, top).x
    return np.log(n), np.log(o2_amount(n))


compositions = [0.0, 0.5, 1.0, 1.5, 2.0]
slopes = []
for x in compositions:
    (s_a, o_a), (s_b, o_b) = one_solid(x, 1.0), one_solid(x, 1.5)
    slopes.append((s_b - s_a) / (o_b - o_a))
assert np.allclose(slopes, [(1 - x) / 2 for x in compositions], atol=1e-4)

# ---- Worked example: silicon and silica, rough rounded inputs ----
T = 1300.0
H_SIO, S_SIO = -1.0, 0.85e-3
H_SIO2, S_SIO2 = -9.4, -1.8e-3


def equilibrium(temp):
    kt = K_EV * temp
    g_sio = H_SIO - temp * S_SIO
    g_sio2 = H_SIO2 - temp * S_SIO2
    k1 = np.exp(-g_sio / kt)
    k2 = np.exp(-(g_sio - g_sio2) / kt)
    return g_sio, g_sio2, k1, k2, k2 / k1, np.sqrt(k1 * k2)


kT = K_EV * T
G_sio, G_sio2, K1, K2, p_star, p_max = equilibrium(T)


# Free energy of exp(u) gas molecules released from the two solids
def released_gas(cost):
    return bounded_min(lambda u: np.exp(u) * (cost + u - 1), -100.0, 0.0).x


ln_pmax_min = released_gas((G_sio - G_sio2 / 2) / kT)
ln_pstar_min = released_gas(-G_sio2 / kT)
assert abs(ln_pmax_min - np.log(p_max)) < 1e-4
assert abs(ln_pstar_min - np.log(p_star)) < 1e-4

# Apparent enthalpy of the peak pressure
dT = 0.5
h_peak = -(np.log(equilibrium(T + dT)[5]) - np.log(equilibrium(T - dT)[5])) / (
    1 / (K_EV * (T + dT)) - 1 / (K_EV * (T - dT)))
assert abs(h_peak - (H_SIO - H_SIO2 / 2)) < 1e-5

# ---- Supplied oxygen in vacuum: impact rates and transport threshold ----
m_o2, m_sio = 32 * const.atomic_mass, 44 * const.atomic_mass


def impact_rate(pressure_pa, mass, temp):
    return pressure_pa / np.sqrt(2 * np.pi * mass * const.k * temp)


def impact_rate_quadrature(pressure_pa, mass, temp):
    speed = np.sqrt(const.k * temp / mass)
    mean = quad(lambda w: w * np.exp(-w * w / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
    return pressure_pa / (const.k * temp) * speed * mean


T_cold = 300.0
p_supply = 0.5 * p_max * np.sqrt(m_o2 / m_sio)
p_supply_cold = p_supply * np.sqrt(T_cold / T)
sio_flux = impact_rate_quadrature(p_max * const.bar, m_sio, T)
assert abs(impact_rate(p_max * const.bar, m_sio, T) / sio_flux - 1) < 1e-8
for p_in, t_in in ((p_supply, T), (p_supply_cold, T_cold)):
    o2_flux = impact_rate_quadrature(p_in * const.bar, m_o2, t_in)
    assert abs(2 * o2_flux / sio_flux - 1) < 1e-8
si_density = 5e28                      # rough atoms per cubic metre
loss_rate = sio_flux / si_density * 1e9
volume_per_o2 = const.k * T / (p_star * const.bar)

# ---- Neglected effects, sized with rough inputs ----
H_SIGAS, S_SIGAS = 4.7, 1.5e-3         # Si(solid) -> Si(gas)
H_SIO2GAS, S_SIO2GAS = 6.0, 1.8e-3     # SiO2(solid) -> SiO2(gas)
H_OATOM, S_OATOM = 2.6, 0.7e-3         # O2/2 -> O(gas)
p_sigas = np.exp(-(H_SIGAS - T * S_SIGAS) / kT)
p_sio2gas = np.exp(-(H_SIO2GAS - T * S_SIO2GAS) / kT)
p_oatom = np.exp(-(H_OATOM - T * S_OATOM) / kT) * np.sqrt(p_star)
cross_si = (p_sigas / K1) ** 2
cross_sio2 = (K2 / p_sio2gas) ** 2


def total_silicon_vapour(p):
    if p <= p_star:
        return p_sigas + K1 * np.sqrt(p) + p_sio2gas * p / p_star
    return p_sigas * p_star / p + K2 / np.sqrt(p) + p_sio2gas


def total_slope(p):
    step = 1e-3
    return np.log(total_silicon_vapour(p * np.exp(step))
                  / total_silicon_vapour(p * np.exp(-step))) / (2 * step)


# Where SiO is half of the vapour, the slope is half of the SiO slope
assert cross_si < p_star < cross_sio2
assert abs(total_slope(cross_si) - 0.25) < 1e-3
assert abs(total_slope(cross_sio2) + 0.25) < 1e-3
scan = p_star * 10.0 ** np.arange(-14, 25)
assert np.argmax([total_silicon_vapour(p) for p in scan]) == 14

g_amorphous = 0.03                     # eV per SiO2, rough
amorphous_pstar = np.exp(g_amorphous / kT)
amorphous_pmax = np.exp(g_amorphous / (2 * kT))
g_error = 0.05                         # eV per SiO released
error_factor = np.exp(g_error / kT)
delta_cp = -3.0                        # in k, for Si + SiO2 -> 2 SiO, rough
T_hot = 1500.0
# Integrate the enthalpy change over temperature, per SiO molecule
cp_shift = quad(lambda t: 0.5 * delta_cp * (t - T) / t**2, T, T_hot)[0]
oxygen_in_si = 1e-5                    # atomic fraction, rough upper size
silica_volume = 4.5e-29                # cubic metres per SiO2, rough
pressure_shift = silica_volume * const.bar / (const.k * T)

# ---- Output ----
print("Vessel test: largest relative error of law = %.1e" % vessel_error)
print("Vessel test: slope over Si = %.4f, over SiO2 = %.4f"
      % (slope_si, slope_sio2))
for x, slope in zip(compositions, slopes):
    print("One solid SiO_x, x = %.1f: slope = %.4f" % (x, slope + 0.0))
print("T = %.0f K, kT = %.5f eV" % (T, kT))
print("Input SiO: H = %.2f eV, S = %.2f meV/K" % (H_SIO, 1e3 * S_SIO))
print("Input SiO2: H = %.2f eV, S = %.2f meV/K" % (H_SIO2, 1e3 * S_SIO2))
print("G_SiO = %.3f eV, G_SiO2 = %.3f eV" % (G_sio, G_sio2))
print("K1 = %.3e, K2 = %.3e (pressures in bar)" % (K1, K2))
print("p_star(O2) = %.3e bar = %.3e Torr" % (p_star, p_star * TORR))
print("p_max(SiO) = %.3e bar = %.3e Torr" % (p_max, p_max * TORR))
print("By minimization: p_star = %.3e Torr, p_max = %.3e Torr"
      % (np.exp(ln_pstar_min) * TORR, np.exp(ln_pmax_min) * TORR))
for power in (-4, -2, 0, 2, 4):
    p = p_star * 10.0**power
    print("p_O2/p_star = 1e%+d: Si branch %.3e, SiO2 branch %.3e Torr"
          % (power, K1 * np.sqrt(p) * TORR, K2 / np.sqrt(p) * TORR))
print("SiO over silica at p_O2 = 1 Torr: %.3e Torr"
      % (K2 / np.sqrt(1 / TORR) * TORR))
for temp in (1100.0, 1300.0, 1500.0):
    row = equilibrium(temp)
    print("T = %.0f K: p_star = %.3e Torr, p_max = %.3e Torr"
          % (temp, row[4] * TORR, row[5] * TORR))
print("Apparent enthalpy of p_max = %.3f eV per SiO" % h_peak)
print("Volume holding one O2 at p_star = %.3e m^3" % volume_per_o2)
print("Supply threshold, O2 at %.0f K = %.3e Torr" % (T, p_supply * TORR))
print("Supply threshold, O2 at %.0f K = %.3e Torr"
      % (T_cold, p_supply_cold * TORR))
print("Supply threshold (hot gas) / p_star = %.3e" % (p_supply / p_star))
print("SiO flux at p_max = %.3e per m^2 s" % sio_flux)
print("Silicon loss at p_max = %.1f nm/s (Si density %.0e per m^3)"
      % (loss_rate, si_density))
print("Si gas input: H = %.1f eV, S = %.1f meV/K" % (H_SIGAS, 1e3 * S_SIGAS))
print("SiO2 gas input: H = %.1f eV, S = %.1f meV/K"
      % (H_SIO2GAS, 1e3 * S_SIO2GAS))
print("O atom input: H = %.1f eV, S = %.1f meV/K" % (H_OATOM, 1e3 * S_OATOM))
print("Si gas over silicon = %.2e Torr" % (p_sigas * TORR))
print("SiO2 gas over silica = %.2e Torr" % (p_sio2gas * TORR))
print("O atoms at p_star = %.2e Torr" % (p_oatom * TORR))
print("Si gas exceeds SiO below p_O2 = %.2e Torr" % (cross_si * TORR))
print("SiO2 gas exceeds SiO above p_O2 = %.2e Torr" % (cross_sio2 * TORR))
print("Amorphous silica, +%.2f eV: p_star x %.2f, p_max x %.2f"
      % (g_amorphous, amorphous_pstar, amorphous_pmax))
print("Error of %.2f eV per SiO: p_max x or / %.2f" % (g_error, error_factor))
print("Heat capacity change %.0f k: ln p_max shift %.4f from %.0f to %.0f K"
      % (delta_cp, cp_shift, T, T_hot))
print("Oxygen in silicon: activity lowered by about %.0e" % oxygen_in_si)
print("1 bar total pressure: silica ln activity shift = %.1e (%.1e m^3)"
      % (pressure_shift, silica_volume))
print("success")
```

It prints:

```
Vessel test: largest relative error of law = 7.6e-08
Vessel test: slope over Si = 0.5000, over SiO2 = -0.5000
One solid SiO_x, x = 0.0: slope = 0.5000
One solid SiO_x, x = 0.5: slope = 0.2500
One solid SiO_x, x = 1.0: slope = 0.0000
One solid SiO_x, x = 1.5: slope = -0.2500
One solid SiO_x, x = 2.0: slope = -0.5000
T = 1300 K, kT = 0.11203 eV
Input SiO: H = -1.00 eV, S = 0.85 meV/K
Input SiO2: H = -9.40 eV, S = -1.80 meV/K
G_SiO = -2.105 eV, G_SiO2 = -7.060 eV
K1 = 1.447e+08, K2 = 6.176e-20 (pressures in bar)
p_star(O2) = 4.267e-28 bar = 3.201e-25 Torr
p_max(SiO) = 2.990e-06 bar = 2.242e-03 Torr
By minimization: p_star = 3.201e-25 Torr, p_max = 2.242e-03 Torr
p_O2/p_star = 1e-4: Si branch 2.242e-05, SiO2 branch 2.242e-01 Torr
p_O2/p_star = 1e-2: Si branch 2.242e-04, SiO2 branch 2.242e-02 Torr
p_O2/p_star = 1e+0: Si branch 2.242e-03, SiO2 branch 2.242e-03 Torr
p_O2/p_star = 1e+2: Si branch 2.242e-02, SiO2 branch 2.242e-04 Torr
p_O2/p_star = 1e+4: Si branch 2.242e-01, SiO2 branch 2.242e-05 Torr
SiO over silica at p_O2 = 1 Torr: 1.269e-15 Torr
T = 1100 K: p_star = 7.577e-32 Torr, p_max = 5.530e-06 Torr
T = 1300 K: p_star = 3.201e-25 Torr, p_max = 2.242e-03 Torr
T = 1500 K: p_star = 2.313e-20 Torr, p_max = 1.833e-01 Torr
Apparent enthalpy of p_max = 3.700 eV per SiO
Volume holding one O2 at p_star = 4.206e+02 m^3
Supply threshold, O2 at 1300 K = 9.562e-04 Torr
Supply threshold, O2 at 300 K = 4.593e-04 Torr
Supply threshold (hot gas) / p_star = 2.988e+21
SiO flux at p_max = 3.294e+21 per m^2 s
Silicon loss at p_max = 65.9 nm/s (Si density 5e+28 per m^3)
Si gas input: H = 4.7 eV, S = 1.5 meV/K
SiO2 gas input: H = 6.0 eV, S = 1.8 meV/K
O atom input: H = 2.6 eV, S = 0.7 meV/K
Si gas over silicon = 1.64e-08 Torr
SiO2 gas over silica = 4.85e-12 Torr
O atoms at p_star = 4.35e-18 Torr
Si gas exceeds SiO below p_O2 = 1.71e-35 Torr
SiO2 gas exceeds SiO above p_O2 = 6.83e-08 Torr
Amorphous silica, +0.03 eV: p_star x 1.31, p_max x 1.14
Error of 0.05 eV per SiO: p_max x or / 1.56
Heat capacity change -3 k: ln p_max shift -0.0147 from 1300 to 1500 K
Oxygen in silicon: activity lowered by about 1e-05
1 bar total pressure: silica ln activity shift = 2.5e-04 (4.5e-29 m^3)
success
```
